# An upper bound on electron localization length from the optical gap: a numerical check

```python
# Result under test: for an insulator with local potentials,
#     lambda2 <= hbar^2 / (2 m E_gap)
# lambda2 : variance of X = sum of electron positions along x, per electron
# E_gap   : lowest excitation energy with a nonzero velocity matrix element
# m       : free-electron mass.  Energies in eV, lengths in nm.
# Chain model: V(x) = -W cos(3 g x) + D cos(2 g x + phi), g = 2 pi / cell,
# three atoms and four electrons (two filled bands) per cell.
import numpy as np
from scipy import constants as const

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
SPACING = 0.30
CELL = 3 * SPACING
G = 2 * np.pi / CELL
W_ATOM, D_WAVE = 3.0, 2.0
FILLED = 2


def chain(w, d, phi=0.0, mesh=200, cut=8):
    """Periodic chain in plane waves; all sums are per electron."""
    m = np.arange(-cut, cut + 1)
    size = len(m)
    up2, up3 = np.eye(size, k=-2), np.eye(size, k=-3)
    pot = -w / 2 * (up3 + up3.T) + d / 2 * (
        np.exp(1j * phi) * up2 + np.exp(-1j * phi) * up2.T)
    k = (np.arange(mesh + 1) / mesh - 0.5) * G
    q = k[:, None] + m[None, :] * G
    ham = pot[None] + np.eye(size)[None] * (H2M * q**2)[:, :, None]
    energy, coef = np.linalg.eigh(ham)
    bra = coef.conj().transpose(0, 2, 1)
    hv = bra @ (2 * H2M * q[:, :, None] * coef)           # hbar * velocity
    s = np.abs(hv[:mesh, :FILLED, FILLED:])**2
    de = energy[:mesh, None, FILLED:] - energy[:mesh, :FILLED, None]
    norm = mesh * FILLED
    gap = de[s > 1e-10 * s.max()].min()
    strength = s / de / norm
    overlap = bra[:-1, :FILLED, :] @ coef[1:, :, :FILLED]
    logs = np.log(np.abs(np.linalg.det(overlap))**2)
    lam_overlap = -mesh * CELL**2 / (4 * np.pi**2 * FILLED) * logs.sum()
    weight = np.abs(coef[:mesh, :, :FILLED])**2
    pc = const.hbar * const.c * q[:mesh] * 1e9 / (const.m_e * const.c**2)
    rel = np.sum(weight * (1 - (1 + pc**2)**-1.5)[:, :, None]) / norm
    return dict(gap=gap, lam=np.sum(s / de**2) / norm, fsum=strength.sum(),
                lam_overlap=lam_overlap, rel=rel,
                low=strength[de < 2 * gap].sum() / strength.sum())


def open_chain(cells, w, d, cut=8):
    """Hard-wall chain in sine functions: variance of X for one spin, gap."""
    length = cells * CELL
    j = np.arange(1, 2 * cut * cells + 1)
    diff, tot = j[:, None] - j[None, :], j[:, None] + j[None, :]

    def cosine(p):
        return 0.5 * ((np.abs(diff) == p).astype(float) - (tot == p))
    ham = np.diag(H2M * (j * np.pi / length)**2)
    ham = ham - w * cosine(6 * cells) + d * cosine(4 * cells)
    safe = np.where(diff == 0, 1, diff).astype(float)
    odd = np.where(diff % 2 == 0, 0.0, -2.0)
    x = length / np.pi**2 * odd * (1 / safe**2 - 1 / tot.astype(float)**2)
    x = x + np.eye(len(j)) * length / 2
    energy, c = np.linalg.eigh(ham)
    occ = FILLED * cells
    return np.sum((c[:, :occ].T @ x @ c[:, occ:])**2), energy[occ] - energy[occ - 1]


def ring_pair(u, d, twists=60, cut=5):
    """Two electrons on a ring of half a cell, repulsion u cos(q(x1-x2)).
    The twist average is a periodic integral; its mesh must resolve the
    sharp variation of the ground state near the half-integer twist."""
    length = CELL / 2
    q0 = 2 * np.pi / length
    n = np.arange(-cut, cut + 1)
    one, up = np.eye(len(n)), np.eye(len(n), k=-1)
    v1 = d / 2 * (up + up.T)
    pot = np.kron(v1, one) + np.kron(one, v1)
    pot = pot + u / 2 * (np.kron(up, up.T) + np.kron(up.T, up))
    q1, q2 = np.repeat(n, len(n)) * q0, np.tile(n, len(n)) * q0

    def solve(kap):
        return np.linalg.eigh(pot + np.diag(H2M * ((q1 + kap)**2 + (q2 + kap)**2)))
    step = 0.002 * q0
    fsum = metric = geometric = 0.0
    gap = np.inf
    for kap in (np.arange(twists) / twists - 0.5) * q0:
        e, c = solve(kap)
        _, c_next = solve(kap + step)
        hv = c[:, 1:].T @ (2 * H2M * (q1 + q2 + 2 * kap) * c[:, 0])
        de, s = e[1:] - e[0], hv**2
        fsum += np.sum(s / de) / (2 * twists)
        metric += np.sum(s / de**2) / (2 * twists)
        geometric -= np.log((c[:, 0] @ c_next[:, 0])**2) / step**2 / (2 * twists)
        # strengths this small are rounding noise of forbidden transitions
        allowed = s > 1e-12 * (2 * H2M * q0)**2
        if allowed.any():
            gap = min(gap, de[allowed].min())
    return dict(fsum=fsum, lam=metric, geometric=geometric, gap=gap)


def harmonic_pair(quantum, points=31, h=0.07, soft=0.1):
    """Two electrons in a harmonic well with soft Coulomb repulsion."""
    i = np.arange(points) - points // 2
    x = i * h
    diff = i[:, None] - i[None, :]
    safe = np.where(diff == 0, 1, diff).astype(float)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kin = H2M / h**2 * np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2)
    h1 = kin + np.diag(quantum**2 * x**2 / (4 * H2M))
    x1, x2 = np.repeat(x, points), np.tile(x, points)
    coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
    one = np.eye(points)
    ham = np.kron(h1, one) + np.kron(one, h1)
    ham = ham + np.diag(coulomb / np.sqrt((x1 - x2)**2 + soft**2))
    e, c = np.linalg.eigh(ham)
    total, rho = x1 + x2, c[:, 0]**2
    var = rho @ total**2 - (rho @ total)**2
    f = (c[:, 1:].T @ (total * c[:, 0]))**2 * (e[1:] - e[0])
    optical = (e[1:] - e[0])[f > 0.01 * f.sum()].min()
    return var / 2, f.sum() / 2, optical, e[1] - e[0]


# --- main chain: sum rule, three routes to lambda2, and the bound
main = chain(W_ATOM, D_WAVE)
bound = H2M / main["gap"]
assert abs(main["fsum"] / H2M - 1) < 1e-6
assert abs(main["lam_overlap"] / main["lam"] - 1) < 2e-3   # finite k step
assert main["lam"] < bound
var10, gap10 = open_chain(10, W_ATOM, D_WAVE)
var20, gap20 = open_chain(20, W_ATOM, D_WAVE)
lam_open = (var20 - var10) / (10 * FILLED)                 # end effects cancel
assert abs(lam_open / main["lam"] - 1) < 3e-3              # finite sine basis
assert var10 / (10 * FILLED) < H2M / gap10
assert var20 / (20 * FILLED) < H2M / gap20
finer = chain(W_ATOM, D_WAVE, cut=12)
denser = chain(W_ATOM, D_WAVE, mesh=400)
assert abs(finer["lam"] / main["lam"] - 1) < 1e-5
assert abs(denser["lam"] / main["lam"] - 1) < 1e-5

# --- polar chain and a series of density-wave amplitudes
polar = chain(W_ATOM, D_WAVE, phi=np.pi / 6)
assert abs(polar["fsum"] / H2M - 1) < 1e-6
assert polar["lam"] < H2M / polar["gap"]
series = [(d, chain(W_ATOM, d, mesh=400)) for d in (0.5, 1.0, 2.0, 4.0)]
for _, r in series:
    assert r["lam"] < H2M / r["gap"]
weak = chain(0.0, 0.1, mesh=600)
weak_ratio = weak["lam"] * weak["gap"] / H2M
assert abs(weak_ratio - np.pi / 4) < 5e-3                  # leading order in d

# --- many-body proof on a twisted ring, with and without repulsion
U_REP = 1.0
free, rep = ring_pair(0.0, D_WAVE), ring_pair(U_REP, D_WAVE)
for r in (free, rep):
    assert abs(r["fsum"] / H2M - 1) < 1e-5
    assert abs(r["geometric"] / r["lam"] - 1) < 2e-3       # finite twist step
    assert r["lam"] < H2M / r["gap"]
assert abs(free["lam"] / chain(0.0, D_WAVE)["lam"] - 1) < 1e-3
coarse = ring_pair(U_REP, D_WAVE, twists=24)
dev_coarse = abs(coarse["fsum"] / H2M - 1)
dev_fine = abs(rep["fsum"] / H2M - 1)
assert dev_fine < dev_coarse                               # mesh error shrinks

# --- equality for an interacting harmonic pair
lam_h, fsum_h, opt_h, low_h = harmonic_pair(2.0)
assert abs(fsum_h / H2M - 1) < 1e-3
assert abs(lam_h * opt_h / H2M - 1) < 2e-3                 # finite grid
assert low_h < 0.95 * opt_h

# --- outside the assumptions: two-site tight binding, one electron
HOP = 1.0
e_tb, c_tb = np.linalg.eigh(np.array([[0.0, -HOP], [-HOP, 0.0]]))
x_tb = np.array([-SPACING / 2, SPACING / 2])
lam_tb = c_tb[:, 0]**2 @ x_tb**2 - (c_tb[:, 0]**2 @ x_tb)**2
bound_tb = H2M / (e_tb[1] - e_tb[0])
assert lam_tb > bound_tb

# --- sizes of neglected effects
softer = chain(W_ATOM, 0.9 * D_WAVE)
TEMP, FIELD = 350.0, 0.5                                   # K, MV/cm
kt = const.k * TEMP / const.e
drop = FIELD * 0.1 * np.sqrt(main["lam"])                  # 1 MV/cm = 0.1 V/nm

print(f"hbar^2/2m = {H2M:.6f} eV nm^2")
print(f"atom spacing = {SPACING:.2f} nm, cell = {CELL:.2f} nm")
print(f"atomic amplitude W = {W_ATOM:.1f} eV, density wave D = {D_WAVE:.1f} eV")
print(f"chain optical gap = {main['gap']:.4f} eV")
print(f"chain sum rule per electron = {main['fsum']:.6f} eV nm^2")
print(f"lambda2 from velocities = {main['lam']:.6f} nm^2")
print(f"lambda2 from overlaps = {main['lam_overlap']:.6f} nm^2")
print(f"lambda2 from open chains = {lam_open:.6f} nm^2")
print(f"upper bound on lambda2 = {bound:.6f} nm^2")
print(f"lambda2 / bound = {main['lam'] / bound:.4f}")
print(f"lambda = {np.sqrt(main['lam']):.4f} nm, limit = {np.sqrt(bound):.4f} nm")
print(f"strength-weighted harmonic mean energy = {H2M / main['lam']:.4f} eV")
print(f"strength below twice the gap = {100 * main['low']:.1f} %")
print(f"open chain 10 cells: variance/electron = {var10 / 20:.6f} nm^2")
print(f"open chain 20 cells: variance/electron = {var20 / 40:.6f} nm^2")
print(f"open chain gaps, 10 and 20 cells = {gap10:.4f}, {gap20:.4f} eV")
print(f"shift of lambda2, cutoff 8 to 12 = {finer['lam'] - main['lam']:.1e} nm^2")
print(f"shift of lambda2, mesh 200 to 400 = {denser['lam'] - main['lam']:.1e} nm^2")
print(f"polar chain (phase 30 deg): gap = {polar['gap']:.4f} eV")
print(f"polar chain: lambda2 = {polar['lam']:.6f} nm^2")
print(f"polar chain: bound = {H2M / polar['gap']:.6f} nm^2")
for d, r in series:
    print(f"D = {d:.1f} eV: gap {r['gap']:.4f} eV, lambda2 {r['lam']:.5f} nm^2, "
          f"ratio {r['lam'] * r['gap'] / H2M:.4f}")
print(f"weak wave (W = 0, D = 0.1 eV): ratio = {weak_ratio:.5f}")
print(f"pi/4 = {np.pi / 4:.5f}")
print(f"ring, no repulsion: gap = {free['gap']:.4f} eV")
print(f"ring, no repulsion: lambda2 = {free['lam']:.6f} nm^2")
print(f"ring, repulsion {U_REP:.1f} eV: gap = {rep['gap']:.4f} eV")
print(f"ring, repulsion: lambda2 = {rep['lam']:.6f} nm^2")
print(f"ring, repulsion: bound = {H2M / rep['gap']:.6f} nm^2")
print(f"ring, repulsion: sum rule = {rep['fsum']:.6f} eV nm^2")
print(f"ring sum rule, relative error with 24 twists = {dev_coarse:.1e}")
print(f"ring sum rule, relative error with 60 twists = {dev_fine:.1e}")
print(f"harmonic pair: optical gap = {opt_h:.4f} eV")
print(f"harmonic pair: lowest excitation = {low_h:.4f} eV")
print(f"harmonic pair: lambda2 = {lam_h:.6f} nm^2")
print(f"harmonic pair: bound = {H2M / opt_h:.6f} nm^2")
print(f"two-site model, hopping {HOP:.1f} eV: lambda2 = {lam_tb:.5f} nm^2")
print(f"two-site model: bare-mass bound = {bound_tb:.5f} nm^2 (violated)")
print(f"D reduced by 10 %: gap = {softer['gap']:.4f} eV")
print(f"D reduced by 10 %: lambda2 = {softer['lam']:.6f} nm^2")
print(f"D reduced by 10 %: bound = {H2M / softer['gap']:.6f} nm^2")
print(f"kT at {TEMP:.0f} K = {kt:.4f} eV")
print(f"exp(-gap/2kT) = {np.exp(-main['gap'] / (2 * kt)):.1e}")
print(f"field {FIELD:.1f} MV/cm: energy drop over lambda = {1000 * drop:.2f} meV")
print(f"that drop / gap = {drop / main['gap']:.1e}")
print(f"relativistic loss in sum rule = {main['rel']:.1e} (fraction)")
print("OK")
```

Output:

```
hbar^2/2m = 0.038100 eV nm^2
atom spacing = 0.30 nm, cell = 0.90 nm
atomic amplitude W = 3.0 eV, density wave D = 2.0 eV
chain optical gap = 2.0095 eV
chain sum rule per electron = 0.038100 eV nm^2
lambda2 from velocities = 0.012694 nm^2
lambda2 from overlaps = 0.012694 nm^2
lambda2 from open chains = 0.012694 nm^2
upper bound on lambda2 = 0.018960 nm^2
lambda2 / bound = 0.6695
lambda = 0.1127 nm, limit = 0.1377 nm
strength-weighted harmonic mean energy = 3.0015 eV
strength below twice the gap = 65.3 %
open chain 10 cells: variance/electron = 0.012097 nm^2
open chain 20 cells: variance/electron = 0.012395 nm^2
open chain gaps, 10 and 20 cells = 2.0235, 2.0130 eV
shift of lambda2, cutoff 8 to 12 = 6.8e-10 nm^2
shift of lambda2, mesh 200 to 400 = -2.1e-15 nm^2
polar chain (phase 30 deg): gap = 1.8768 eV
polar chain: lambda2 = 0.013635 nm^2
polar chain: bound = 0.020300 nm^2
D = 0.5 eV: gap 0.4890 eV, lambda2 0.05132 nm^2, ratio 0.6587
D = 1.0 eV: gap 0.9897 eV, lambda2 0.02548 nm^2, ratio 0.6618
D = 2.0 eV: gap 2.0095 eV, lambda2 0.01269 nm^2, ratio 0.6695
D = 4.0 eV: gap 4.0493 eV, lambda2 0.00680 nm^2, ratio 0.7228
weak wave (W = 0, D = 0.1 eV): ratio = 0.78542
pi/4 = 0.78540
ring, no repulsion: gap = 1.9910 eV
ring, no repulsion: lambda2 = 0.015167 nm^2
ring, repulsion 1.0 eV: gap = 1.6919 eV
ring, repulsion: lambda2 = 0.017220 nm^2
ring, repulsion: bound = 0.022518 nm^2
ring, repulsion: sum rule = 0.038100 eV nm^2
ring sum rule, relative error with 24 twists = 1.4e-05
ring sum rule, relative error with 60 twists = 6.7e-14
harmonic pair: optical gap = 2.0000 eV
harmonic pair: lowest excitation = 0.1222 eV
harmonic pair: lambda2 = 0.019050 nm^2
harmonic pair: bound = 0.019050 nm^2
two-site model, hopping 1.0 eV: lambda2 = 0.02250 nm^2
two-site model: bare-mass bound = 0.01905 nm^2 (violated)
D reduced by 10 %: gap = 1.8044 eV
D reduced by 10 %: lambda2 = 0.014083 nm^2
D reduced by 10 %: bound = 0.021114 nm^2
kT at 350 K = 0.0302 eV
exp(-gap/2kT) = 3.4e-15
field 0.5 MV/cm: energy drop over lambda = 5.63 meV
that drop / gap = 2.8e-03
relativistic loss in sum rule = 7.4e-06 (fraction)
OK
```
